# Damped STLS Iteration for a Two-Dimensional Electron Gas at rs = 2

## A probability that comes out negative

For a two-dimensional electron gas at $r_s=2$, the random-phase approximation (RPA) gives the contact pair correlation $g(0)=-1.348$. A solution of the Singwi-Tosi-Land-Sjolander (STLS) equations for the same gas gives $g(0)=0.042$. Since $g(r)$ is the density of electron pairs at separation $r$, divided by its value for uncorrelated electrons, it cannot be negative. We ask where the RPA error arises, how the STLS equations remove it, and how accurately they have been solved.

The gas is unpolarised, strictly two-dimensional and at zero temperature, with a uniform neutralising background. Its density is $n=1/(\pi r_s^2a_B^2)$, where $a_B=\hbar^2/(me^2)$ and $e^2$ includes the factor $1/(4\pi\epsilon_0\epsilon)$. Two spins fill a disc of radius $k_F$, so $n=k_F^2/(2\pi)$ and $k_Fa_B=\sqrt2/r_s$. Let $Q=q/k_F$, $v(q)=2\pi e^2/q$ and $N_0=m/(\pi\hbar^2)$, the density of states. Then

$$v(q)N_0=\frac{2}{a_Bq}=\frac cQ,\qquad c=\sqrt2\,r_s=2.828 .$$

The static structure factor $S$ is the Fourier partner of $g$: $S(q)-1=n\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}[g(r)-1]$. Inverting at $r=0$,

$$g(0)=1+\frac1n\int\frac{d^2q}{(2\pi)^2}[S(q)-1]=1+\int_0^\infty Q\,dQ\,[S(Q)-1].\tag{1}$$

Without interaction $g(0)=1/2$: parallel spins exclude each other at contact, and antiparallel spins, half of all pairs, are uncorrelated.

## The closure and its local field

Let $\rho(\mathbf r,\mathbf P,t)$ be the one-particle phase-space density and $\rho_2$ the two-particle one. In an external potential $U$ the classical equation of motion is

$$\partial_t\rho+\frac{\mathbf P}{m}\cdot\nabla\rho-\nabla U\cdot\partial_{\mathbf P}\rho-\int d^2r'd^2P'\,\nabla v(\mathbf r-\mathbf r')\cdot\partial_{\mathbf P}\rho_2=0 .$$

STLS assumes $\rho_2=\rho(\mathbf r,\mathbf P)\,\rho(\mathbf r',\mathbf P')\,g(|\mathbf r-\mathbf r'|)$ with the equilibrium $g$. To first order in the density change $\delta n$, the terms with uniform density at $\mathbf r'$ vanish, because $g\nabla v$ is odd. What remains is a free particle feeling the force $-\nabla U-\int d^2r'\,g\nabla v\,\delta n(\mathbf r')$. RPA is the case $g=1$ in this force.

Write the Fourier transform of $g\nabla v$ as $i\mathbf q\,v(q)[1-G(q)]$, which is possible because a radial field is a gradient. Replacing the classical free response by the quantum one, $\chi_0$, gives $\delta n=\chi_0[U+v(1-G)\delta n]$, hence

$$\chi=\frac{\chi_0}{1-v(1-G)\chi_0}.\tag{2}$$

To find $G$, split $g=1+(g-1)$. The transform of a product is a convolution, so

$$i\mathbf q\,v(q)(1-G)=i\mathbf q\,v(q)+\frac in\int\frac{d^2k}{(2\pi)^2}\,\mathbf k\,v(k)\,[S(|\mathbf q-\mathbf k|)-1].$$

Take the scalar product with $\mathbf q$, divide by $iq^2v(q)$, use $v(k)/v(q)=q/k$, and put $\mathbf p=\mathbf q-\mathbf k$. With all wavevectors now in units of $k_F$, the prefactor is $k_F^2/(4\pi^2n)=1/(2\pi)$:

$$G(Q)=-\frac1{2\pi}\int_0^\infty p\,dp\,[S(p)-1]\,I(Q,p),\qquad I=\int_0^{2\pi}\cos\alpha\,d\varphi .\tag{3}$$

Here $\varphi$ is the angle between $\mathbf q$ and $\mathbf p$, and $\alpha$ that between $\mathbf q$ and $\mathbf q-\mathbf p$. In the triangle with sides $Q$, $p$, $|\mathbf q-\mathbf p|$, let $\beta$ be the angle opposite $Q$. Then $\varphi+\alpha+\beta=\pi$ and $\sin\alpha/p=\sin\beta/Q$, so $I=-\int\cos\alpha\,d\alpha-\int\cos\alpha\,d\beta$ along the path. The first integral vanishes in both cases below, because $\sin\alpha$ returns to its initial value.

- For $p<Q$, $\alpha$ stays acute and $\beta$ falls by $2\pi$. Therefore $I=\int_{-\pi}^{\pi}\sqrt{1-(p/Q)^2\sin^2\beta}\,d\beta=4E(p^2/Q^2)$.
- For $p>Q$, $\alpha$ falls by $2\pi$ and $\beta$ stays acute. With $\kappa=Q/p$, $\sin\beta=\kappa\sin\alpha$ gives $d\beta=\kappa\cos\alpha\,d\alpha/\cos\beta$, and
$$I=\kappa\int_{-\pi}^{\pi}\frac{\cos^2\alpha\,d\alpha}{\sqrt{1-\kappa^2\sin^2\alpha}}=\frac4\kappa\left[E(\kappa^2)-(1-\kappa^2)K(\kappa^2)\right].$$

The last step uses $\kappa^2\cos^2\alpha=(1-\kappa^2\sin^2\alpha)-(1-\kappa^2)$. $K$ and $E$ are the complete elliptic integrals of parameter $m$, with integrands $(1-m\sin^2\theta)^{\mp1/2}$ on $[0,\pi/2]$. The kernel is positive. It tends to $2\pi$ for $Q\gg p$ and to $\pi Q/p$ for $Q\ll p$, so $G$ starts linearly in $Q$.

## From response to structure factor

The free response at imaginary frequency is

$$\chi_0(q,i\omega)=2\int\frac{d^2k}{(2\pi)^2}\frac{n_k-n_{\mathbf k+\mathbf q}}{i\hbar\omega-\delta}=-2\int\frac{d^2k}{(2\pi)^2}\,n_k\frac{2\delta}{\delta^2+\hbar^2\omega^2},$$

with $\delta=\epsilon_{\mathbf k+\mathbf q}-\epsilon_k$; the second form follows from $\mathbf k\to-\mathbf k-\mathbf q$ in the term with $n_{\mathbf k+\mathbf q}$. Set $\omega=u\,qv_F$, measure $k$ in $k_F$, and write $\delta=(\hbar^2k_F^2/m)\,Q(k\cos\varphi+Q/2)$. Then $\chi_0=-N_0f$. With $z=Q/2+iu$,

$$f=\frac1{\pi Q}\,\mathrm{Re}\int_0^1k\,dk\int_0^{2\pi}\frac{d\varphi}{z+k\cos\varphi}
=\frac2Q\,\mathrm{Re}\int_0^1\frac{k\,dk}{\sqrt{z^2-k^2}}
=\frac2Q\,\mathrm{Re}\left[z-\sqrt{z^2-1}\right].$$

The root has positive real part. At large $|z|$ the difference loses digits, so we evaluate the identical form $f=(2/Q)\,\mathrm{Re}\,[1/(z+\sqrt{z^2-1})]$.

The spectral form of $\chi$, for excited states $j$ of frequency $\omega_j$ and area $A$, is $\chi(q,i\omega)=-(\hbar A)^{-1}\sum_j|\langle j|\rho_{\mathbf q}|0\rangle|^2\,2\omega_j/(\omega_j^2+\omega^2)$, with $\rho_{\mathbf q}$ the density operator. Each frequency factor integrates to $\pi$ over $0<\omega<\infty$, and the matrix elements sum to $nA\,S$. Thus $S=-(\hbar/\pi n)\int_0^\infty\chi\,d\omega$. The change to $u$ brings the factor $\hbar qv_FN_0/(\pi n)=2Q/\pi$:

$$S=\frac{2Q}\pi\int_0^\infty\frac{f\,du}{1+wf},\qquad w=\frac cQ(1-G).\tag{4}$$

For numerical work we subtract the free result $S_0$:

$$S-S_0=-\frac{2Q}\pi\int_0^\infty\frac{wf^2}{1+wf}\,du .\tag{5}$$

This integrand falls as $u^{-4}$ instead of $u^{-2}$. $1-S_0$ is the fraction of the Fermi disc overlapped by a copy displaced by $Q$, so $S_0=(2/\pi)[\arcsin(Q/2)+(Q/2)\sqrt{1-Q^2/4}]$ for $Q<2$ and $S_0=1$ beyond.

**Small Q.** Here $w$ is large, and the integral (4) comes from $u\sim\sqrt w\gg1$, where $f\simeq1/(2u^2)$. Hence $S\simeq(2Q/\pi)\int_0^\infty du/(2u^2+w)=Q/\sqrt{2w}\to Q^{3/2}/\sqrt{2c}$. This is the plasmon contribution, which $G$ does not alter at leading order. At $Q=1.12\times10^{-4}$ the computed $S$ divided by this limit is 1.00000.

**Large Q.** Expanding the root gives $f\simeq2/(Q^2+4u^2)$ and $\int_0^\infty f^2du=\pi/(2Q^3)$. The term $wf$ in the denominator of (5) is negligible, so

$$S-1\simeq-\frac{c\,[1-G(\infty)]}{Q^3}.\tag{6}$$

## Why RPA overshoots

Letting $Q\to\infty$ in (3), where $I\to2\pi$, and comparing with (1) gives

$$1-G(\infty)=g(0).\tag{7}$$

The STLS tail is therefore $-c\,g(0)/Q^3$, while RPA has $-c/Q^3$. RPA lets electrons repel at short range with full strength however few pairs are there. STLS weights the repulsion by the number of pairs present.

The two-electron Schrödinger equation shows why this weight is right in form. Near contact, with $\psi=1+br$, the $1/r$ terms of $-(\hbar^2/m)(\psi''+\psi'/r)+(e^2/r)\psi$ cancel if $b=1/a_B$. Thus $g'(0)/g(0)=2/a_B$, which is $c$ when $r$ is measured in $1/k_F$. On the other side, $(Q^2+a^2)^{-3/2}$ has the transform $\int_0^\infty Q\,dQ\,J_0(Qr)(Q^2+a^2)^{-3/2}=e^{-ar}/a$, of slope $-1$ at the origin. A tail $-C/Q^3$ in $S$ therefore means $g'(0)=C$. STLS has $C=c\,g(0)$, as the cusp requires, though with its own approximate $g(0)$. RPA has $C=c$, which would fit only $g(0)=1$.

The computed tails, $Q^3(1-S)$ at the largest node, are 2.8284 in RPA and 0.1195 in STLS; the latter agrees with $2.8284\times0.0422=0.119$. The rise of $g(0)$ from RPA to STLS divides as

$$0.0422-(-1.3481)=1.390\simeq\underbrace{0.248}_{q<2k_F}+\underbrace{1.143}_{q>2k_F}.$$

About 82% comes from beyond $2k_F$. Using (6) all the way down to $Q=2$ would predict $c(1-0.0422)/2=1.35$ for that part: the right size, but too large, since (6) is not yet accurate there.

At high density the failure disappears. As $c\to0$, (5) is of first order in $c$ over the range that dominates (1), so both theories return to $g(0)=1/2$ and RPA is positive. At larger $r_s$ nothing in equations (2)–(4) enforces $g\ge0$ for STLS either, and at $r_s=5$ they give $g(0)=-0.010$. The positive result here is a result at $r_s=2$.

## Discretisation and its error

We use 160 Gauss-Legendre nodes in $t$ for $Q=2t$ on $[0,2]$, and 160 for $Q=2/t$ on $[2,\infty)$. The break lies at the non-analytic point of $S_0$. No cutoff is needed: with the tail (6), $Q(S-1)\,dQ\propto Q^{-2}dQ$, which is finite in $t$ at $t=0$. Frequencies use 120 nodes in $u=(1+Q/2)t^2/(1-t)$.

Going from 80 to 160 nodes per interval, with the frequency grid fixed, shifts $g(0)$ by $-2\times10^{-11}$ in RPA and $3\times10^{-8}$ in STLS. Unlike RPA, STLS uses the kernel $I$, whose slope is singular at $p=Q$; how much this adds to the STLS shift was not tested. The frequency integral was tested separately at the node nearest $Q=2.5$, where the spectrum is a pair continuum without a plasmon. Integrating $-\mathrm{Im}\,\chi$ over real frequencies reproduced $S$ to within $10^{-5}$ in both theories. With the different frequency map $u=\tfrac12(1+Q)\,[t/(1-t)]^2$, grids of 60, 120 and 220 nodes give the same $g(0)$ to six decimals in each theory.

A further test avoids (3). Transforming $g\nabla v$ directly, with $\nabla v=-e^2\hat{\mathbf r}/r^2$ and $\int_0^{2\pi}\cos\varphi\,e^{-ix\cos\varphi}d\varphi=-2\pi iJ_1(x)$, gives $1-G=\int_0^\infty g\,J_1(qr)\,dr/r$. Since $\int_0^\infty J_1(x)\,dx/x=1$,

$$G(q)=\int_0^\infty[1-g(r)]\,J_1(qr)\,\frac{dr}r .$$

At $q/k_F=0.5,1,2,4$ this gives 0.2859, 0.5213, 0.7754 and 0.8917, equal to the values from (3) in every digit shown.

## The iteration and its error

Let $\mathcal G[G]$ denote the result of computing $S$ from (5) and then a new field from (3). The damped iteration is

$$G_{k+1}=(1-a)\,G_k+a\,\mathcal G[G_k],\qquad a=\tfrac12,\quad G_0=0,$$

so its first $S$ is that of RPA. Near the solution, an error $\delta G$ changes $w$ by $-(c/Q)\delta G$. Equation (4) then gives

$$\delta S=D\,\delta G,\qquad D=\frac{2c}\pi\int_0^\infty\frac{f^2\,du}{(1+wf)^2}>0,$$

$$\delta\mathcal G(Q)=-\frac1{2\pi}\int_0^\infty p\,dp\,I(Q,p)\,D(p)\,\delta G(p).$$

Too large a $G$ weakens the repulsion, raises $S$, and lowers the next $G$. The discretised operator is minus a matrix of positive elements, so by the Perron-Frobenius theorem its eigenvalue of largest magnitude is real and negative, $-\rho$. An error mode of eigenvalue $\lambda$ is multiplied by $1-a+a\lambda$ per step.

Here $\rho=0.8988$. As a test, the converged field was enlarged by a relative $10^{-4}$ and iterated undamped; after eight steps the error ratio was $-0.8988$. Plain iteration thus converges locally, with alternating sign, but reducing this mode by $10^{12}$ takes $27.63/0.1067\approx259$ steps. With $a=1/2$ the mode shrinks by $(1-0.8988)/2=0.051$ per step.

Modes with $\lambda$ near zero are merely halved and should then set the pace. The maximum residual $|\mathcal G[G]-G|$ starts near $1+1.348=2.348$, the RPA value of $1-g(0)$, and falls below $10^{-12}$ after 37 updates. That is a mean factor of 0.46 per update, consistent with this picture.

| Updates | 0 | 1 | 2 | 4 | 6 | 10 |
|---|---|---|---|---|---|---|
| $g(0)$ | −1.348 | −0.045 | 0.093 | 0.052 | 0.043 | 0.042 |

Damping also moderates the first step. A full step would set $G(\infty)=2.348$ and make the short-range interaction strongly attractive, with $1-G=-1.348$; the half step gives $-0.174$. If attraction makes $1+wf$ vanish, (4) fails and the uniform gas is unstable within the model. This quantity stayed positive at every damped iterate. A full first step does not make it vanish here either: its smallest static value is then 0.64, and undamped iteration from $G=0$ also converges, but needs about 270 steps to bring the residual below $10^{-12}$.

The residual also shows what stopping the iteration contributes to the error. For a mode of eigenvalue $\lambda$, $\mathcal G[G]-G=-(1-\lambda)\delta G$. The modes with $\lambda$ near zero last longest, and for them the error is about equal to the residual; for the dominant mode it is the residual divided by 1.90. Starting instead from $G=Q/(2\sqrt{Q^2+1})$ led to the same field within $8\times10^{-13}$, which supports uniqueness without proving it. Numerical error thus does not affect the digits quoted for $g(0)$. The error of the closure itself is not measured by these calculations. The value 0.04 is the STLS value, not the exact one.

## The pair function, and a GaAs layer

| $k_Fr$ | 0 | 0.5 | 1 | 2 | 4 |
|---|---|---|---|---|---|
| RPA | −1.348 | −0.221 | 0.424 | 0.911 | 0.998 |
| STLS | 0.042 | 0.206 | 0.448 | 0.841 | 1.004 |

Both theories have $S(0)=0$, so $n\int d^2r\,(g-1)=-1$: each electron displaces one other. RPA digs this hole too deep at the centre. STLS makes it shallower and, at $k_Fr=2$, deeper than RPA. The smallest sampled STLS value, for $k_Fr$ up to 30, is the contact value. At this density STLS therefore removes all of the RPA negativity, not just most of it.

For rough GaAs parameters, mass $0.067\,m_e$ and dielectric constant 12.9, $a_B=10.19$ nm. Then $n=1/[\pi(2\times10.19\text{ nm})^2]=7.67\times10^{10}$ cm$^{-2}$ and $k_F=0.0694$ nm$^{-1}$. The RPA pair function is negative out to 9.2 nm.

Real layers break the assumption of zero thickness. For a 10 nm hard-wall well, $v(k)$ is multiplied throughout the closure by the average of $e^{-k|z-z'|}$ over the ground-state densities of two electrons, and $g$ refers to in-plane separation averaged over the well. At the same density, $g(0)$ becomes $-0.70$ in RPA and $0.085$ in STLS. Thickness thus roughly halves the size of the negative RPA value and doubles the STLS value, a far larger change than any numerical error above. Hard walls are themselves an idealisation: with barriers of 230 meV and the same mass, the wavefunction spreads into the barriers, and the two values become about $-0.60$ and $0.10$.

The second subband lies 168 meV up in this well, against a Fermi energy of 2.74 meV (31.8 K); finite barriers lower that gap, to about 91 meV for barriers of 230 meV with the same mass, which is still far above the Fermi energy. At 1 K, $T/T_F=0.03$, so the gas is strongly degenerate, though the thermal shift of $g(0)$ was not computed. The remaining values are in the numerical output below.

## Table of computed values

```
rs = 2.0 (dimensionless)
coupling sqrt(2)*rs = 2.8284 (dimensionless)
g(0) without interaction = 0.50000
g(0) RPA = -1.3481
g(0) STLS = 0.0422
share of RPA negativity removed = 100.0 %
rise of g(0), part from q < 2kF = 0.2477
rise of g(0), part from q > 2kF = 1.1427
g(0) after 1 damped updates = -0.04489
g(0) after 2 damped updates = 0.09268
g(0) after 3 damped updates = 0.06803
g(0) after 4 damped updates = 0.05198
g(0) after 6 damped updates = 0.04333
g(0) after 10 damped updates = 0.04223
updates to reach change 1e-12 = 37
dominant eigenvalue of full step = -0.8988
observed full-step error ratio = -0.8988
largest G difference, other start = 7.8e-13
G at q = 0.5 kF: momentum 0.2859, real space 0.2859
G at q = 1.0 kF: momentum 0.5213, real space 0.5213
G at q = 2.0 kF: momentum 0.7754, real space 0.7754
G at q = 4.0 kF: momentum 0.8917, real space 0.8917
G at largest node = 0.9578
tail q^3(1-S)/kF^3: RPA 2.8284, STLS 0.1195
S(q)/plasmon limit at q = 1.12e-04 kF: 1.00000
g at kF r = 0.25: RPA -0.7144, STLS 0.1044
g at kF r = 0.50: RPA -0.2208, STLS 0.2056
g at kF r = 1.00: RPA 0.4242, STLS 0.4480
g at kF r = 2.00: RPA 0.9109, STLS 0.8413
g at kF r = 4.00: RPA 0.9978, STLS 1.0042
smallest sampled STLS g(r) = 0.0422
grid shift of g(0), 160 vs 80 nodes: RPA -2.0e-11, STLS 3.4e-08
GaAs rough inputs: mass 0.067 m_e, dielectric constant 12.9
effective Bohr radius = 10.19 nm
density = 7.666e+10 cm^-2
Fermi wavevector = 0.0694 nm^-1
Fermi energy = 2.739 meV = 31.8 K
radius of negative g: RPA 9.21 nm, STLS 0.00 nm
well width = 10.0 nm, kF*width = 0.694
g(0) in well: RPA -0.7035, STLS 0.0849
grid shift of STLS g(0) in well = 7.7e-08
second-subband gap = 168 meV
T/TF at 1 K = 0.0315
```
